# Static Gaussian Kubo–Toyabe relaxation and its decoupling in a longitudinal field: verification in Python

```python
"""Static Gaussian Kubo-Toyabe relaxation and longitudinal-field decoupling.

Result under test, with Delta = 1 as the unit of angular frequency:
  G(t) = 1 - (2/b^2)[1 - exp(-t^2/2) cos(b t)]
           + (2/b^3) integral_0^t exp(-s^2/2) sin(b s) ds
and, for b = 0, G(t) = 1/3 + (2/3)(1 - t^2) exp(-t^2/2).
Delta : muon gyromagnetic ratio times rms local field component
b     : applied longitudinal field divided by rms local field component
t     : time multiplied by Delta
G     : muon polarization along its initial direction, averaged over fields
The independent side is a direct quadrature over the vector field distribution.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

NODES, WEIGHTS = np.polynomial.legendre.leggauss(240)


def field_average(kernel, b, width_z=1.0):
    """Average kernel(w_perp, w) over Gaussian fields centred at (0, 0, b)."""
    perp = 4.5 * (NODES + 1)
    weight_perp = 4.5 * WEIGHTS * perp * np.exp(-perp**2 / 2)
    shift = 9 * NODES
    weight_z = 9 * WEIGHTS * np.exp(-shift**2 / 2) / np.sqrt(2 * np.pi)
    w_z = b + width_z * shift
    w = np.sqrt(perp[:, None]**2 + w_z[None, :]**2)
    return weight_perp @ kernel(perp[:, None], w) @ weight_z


def single_field_polarization(w_perp, w, t):
    return 1 - (w_perp / w)**2 * (1 - np.cos(w * t))


def direct_polarization(t, b, width_z=1.0):
    return field_average(
        lambda p, w: single_field_polarization(p, w, t), b, width_z)


def kubo_toyabe(t, b):
    gauss = np.exp(-t**2 / 2)
    if b == 0:
        return 1 / 3 + 2 / 3 * (1 - t**2) * gauss
    integral = quad(lambda s: np.exp(-s**2 / 2) * np.sin(b * s), 0, t,
                    epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return 1 - 2 / b**2 * (1 - gauss * np.cos(b * t)) + 2 / b**3 * integral


def tail(b):
    if b == 0:
        return 1 / 3
    return 1 - 2 / b**2 + 2 * np.sqrt(2) / b**3 * dawsn(b / np.sqrt(2))


def first_minimum(b):
    if b == 0:
        return np.sqrt(3)
    root = brentq(lambda x: x * np.cos(x) - (1 - b**2) * np.sin(x),
                  1e-3 * min(b, 1), np.pi, xtol=1e-13)
    return root / b


# Precession in one field, from the spin-1/2 Hamiltonian
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
for vector, t in [((0.7, -1.1, 0.4), 1.3), ((-0.2, 0.9, 2.1), 3.7)]:
    hamiltonian = -0.5 * np.tensordot(vector, sigma, axes=1)
    evolution = expm(-1j * hamiltonian * t)
    density = (np.eye(2) + sigma[2]) / 2
    evolved = evolution @ density @ evolution.conj().T
    quantum = np.trace(sigma[2] @ evolved).real
    formula = single_field_polarization(
        np.hypot(vector[0], vector[1]), np.linalg.norm(vector), t)
    assert abs(quantum - formula) < 1e-12

# Intermediate averages and the differential equation that links them
for b in (0.6, 1.0, 2.5):
    for t in (0.5, 1.7, 3.2):
        cosine = field_average(lambda p, w: np.cos(w * t), b)
        slope = field_average(lambda p, w: p**2 * np.sin(w * t) / w, b)
        curvature = field_average(lambda p, w: p**2 * np.cos(w * t), b)
        gauss = np.exp(-t**2 / 2)
        sine_b, cosine_b = np.sin(b * t), np.cos(b * t)
        assert abs(cosine - gauss * (cosine_b - t * sine_b / b)) < 1e-10
        assert abs(curvature + t * slope - 2 * cosine) < 1e-10
        slope_formula = 2 * gauss * (
            sine_b / b + (b * t * cosine_b - sine_b) / b**3)
        assert abs(slope - slope_formula) < 1e-10

# Full relaxation function against the vector average
largest_error = 0.0
for b in (0.0, 0.3, 1.0, 2.0, 5.0, 10.0):
    for t in (0.2, 0.9, np.sqrt(3), 2.8, 4.5, 8.0):
        error = abs(direct_polarization(t, b) - kubo_toyabe(t, b))
        largest_error = max(largest_error, error)
assert largest_error < 1e-9
for t in (0.5, 1.7, 3.0, 6.0):
    assert abs(kubo_toyabe(t, 0.01) - kubo_toyabe(t, 0)) < 1e-4

# First minimum, located on the directly averaged curve
for b in (0.0, 0.5, 1.0, 2.0, 5.0, 10.0):
    upper = 3.0 if b == 0 else min(3.0, 1.4 * np.pi / b)
    found = minimize_scalar(lambda t: direct_polarization(t, b),
                            bounds=(0.1, upper), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(found.x - first_minimum(b)) < 1e-5
    if b == 0:
        assert abs(found.fun - (1 / 3 - 4 / 3 * np.exp(-1.5))) < 1e-9
    if b == 1:
        assert abs(found.x - np.pi / 2) < 1e-5

# Long-time tail, its positive integral form and its two limits
for b in (0.0, 0.5, 1.0, 2.0, 5.0, 10.0):
    late = direct_polarization(8.0, b)
    lost = 2 * quad(lambda v: v**2 * np.exp(-b**2 * (1 - v**2) / 2),
                    0, 1, epsabs=1e-13)[0]
    assert abs(late - tail(b)) < 1e-9
    assert abs(late - (1 - lost)) < 1e-9
weak, strong = 0.2, 10.0
assert abs(direct_polarization(8.0, weak)
           - (1 / 3 + 2 * weak**2 / 15)) < weak**4 / 40
assert abs(direct_polarization(8.0, strong)
           - (1 - 2 / strong**2 + 2 / strong**4)) < 3 / strong**6

# Early-time series and strong-field form
for b in (0.0, 2.0):
    t = 0.03
    quartic = (direct_polarization(t, b) - 1 + t**2) / t**4
    assert abs(quartic - (5 + b**2) / 12) < 5e-3
for t in np.linspace(0.05, 6, 60):
    approximate = 1 - 2 / strong**2 * (
        1 - np.exp(-t**2 / 2) * np.cos(strong * t))
    assert abs(direct_polarization(t, strong) - approximate) < 4 / strong**4

# Isotropic Lorentzian fields of unit width: same tail, different minimum


def lorentzian_polarization(t):
    oscillating = quad(lambda w: 4 / np.pi * w**2 / (1 + w**2)**2,
                       0, np.inf, weight="cos", wvar=t, epsabs=1e-10)[0]
    return 1 / 3 + 2 / 3 * oscillating


lorentz_min = minimize_scalar(lorentzian_polarization, bounds=(1.0, 3.5),
                              method="bounded", options={"xatol": 1e-6})
assert abs(lorentz_min.x - 2) < 2e-3  # limited by quadrature noise
assert abs(lorentzian_polarization(15.0) - 1 / 3) < 1e-4

# Anisotropic Gaussian fields: the tail is no longer one third
ratio = 2.0
anisotropic_tail = quad(
    lambda u: u**2 / (2 * ratio) * (1 - u**2 + u**2 / ratio**2)**-1.5,
    -1, 1, epsabs=1e-12)[0]
assert abs(direct_polarization(8.0, 0.0, ratio) - anisotropic_tail) < 1e-8
assert anisotropic_tail > 0.4

# Worked example
rms_mT = 0.5
moment = abs(constants.physical_constants["muon mag. mom."][0])
gamma = 2 * moment / constants.hbar * 1e-9  # rad per microsecond per mT
delta = gamma * rms_mT
print(f"rms field component = {rms_mT:.3f} mT")
print(f"muon gyromagnetic ratio = {gamma:.6f} rad/(us mT)")
print(f"Delta = {delta:.6f} 1/us")
print(f"zero-field minimum: Delta*t = {first_minimum(0):.6f} (no unit)")
print(f"largest formula-quadrature difference = {largest_error:.1e} (no unit)")
print("B0 (mT) | b | first minimum (us) | G there | tail")
for field in (0.0, 0.5, 1.0, 2.5, 5.0):
    b = field / rms_mT
    t_min = first_minimum(b)
    print(f"{field:.1f} | {b:.1f} | {t_min / delta:.4f} | "
          f"{kubo_toyabe(t_min, b):.5f} | {tail(b):.5f}")
print("t (us) | G at 0 mT | G at 0.5 mT | G at 2.5 mT")
for time in (1.0, 2.0, 4.0, 6.0, 8.0, 12.0):
    values = [kubo_toyabe(delta * time, f / rms_mT) for f in (0.0, 0.5, 2.5)]
    print(f"{time:.1f} | " + " | ".join(f"{g:.5f}" for g in values))
for target, label in ((2 / 3, "2/3"), (0.9, "0.9")):
    b = brentq(lambda x: tail(x) - target, 0.2, 20)
    print(f"tail {label}: b = {b:.4f}, B0 = {b * rms_mT:.4f} mT")
print(f"strong-field tail 1-2/b^2+2/b^4 at b=10: "
      f"{1 - 2 / strong**2 + 2 / strong**4:.6f} (no unit)")
print(f"Lorentzian minimum: a*t = {lorentz_min.x:.3f}, "
      f"G = {lorentz_min.fun:.4f} (no unit)")
print(f"zero-field tail, z width doubled = {anisotropic_tail:.5f} (no unit)")
print("checks complete")
```

Output:

```
rms field component = 0.500 mT
muon gyromagnetic ratio = 0.851615 rad/(us mT)
Delta = 0.425808 1/us
zero-field minimum: Delta*t = 1.732051 (no unit)
largest formula-quadrature difference = 3.9e-15 (no unit)
B0 (mT) | b | first minimum (us) | G there | tail
0.0 | 0.0 | 4.0677 | 0.03583 | 0.33333
0.5 | 1.0 | 3.6890 | 0.20093 | 0.44956
1.0 | 2.0 | 2.8835 | 0.48592 | 0.66000
2.5 | 5.0 | 1.4169 | 0.85985 | 0.92335
5.0 | 10.0 | 0.7304 | 0.96135 | 0.98020
t (us) | G at 0 mT | G at 0.5 mT | G at 2.5 mT
1.0 | 0.83182 | 0.83432 | 0.88601
2.0 | 0.46079 | 0.49136 | 0.90028
4.0 | 0.03620 | 0.20827 | 0.91204
6.0 | 0.19239 | 0.37891 | 0.92624
8.0 | 0.31197 | 0.44452 | 0.92330
12.0 | 0.33330 | 0.44956 | 0.92335
tail 2/3: b = 2.0354, B0 = 1.0177 mT
tail 0.9: b = 4.3441, B0 = 2.1720 mT
strong-field tail 1-2/b^2+2/b^4 at b=10: 0.980200 (no unit)
Lorentzian minimum: a*t = 2.000, G = 0.2431 (no unit)
zero-field tail, z width doubled = 0.52720 (no unit)
checks complete
```
